# Thermal electrons in GaAs and the Brillouin-zone mesh for mobility

## A mesh with one useful point

Suppose that, of all the points of a Brillouin-zone mesh, a single one lies where the conduction electrons are, and that this point is the band minimum Γ. After normalisation every electron sits at Γ. The band is flat there, so the velocity is zero, and so is any average of the squared velocity. The mobility, which is proportional to such an average, comes out as zero, although the mesh has found the band edge and holds the right number of carriers.

This is the situation of GaAs at 300 K on a Γ-centred $8\times8\times8$ mesh, as a comparison of two lengths in reciprocal space shows.

## The estimate

Near Γ the conduction band is taken as an isotropic parabola, with energy measured from the band edge:

$$E(k)=\frac{\hbar^2k^2}{2m^*}.$$

Wavevectors include the factor $2\pi$. The rough inputs are $m^*=0.067\,m_e$ and a cubic lattice constant $a=5.7$ Å. They give $\hbar^2/(2m^*)=56.87$ eV Å². At 300 K, $k_BT=25.85$ meV. Setting $E=k_BT$ defines the thermal wavevector

$$k_T=\frac{\sqrt{2m^*k_BT}}{\hbar}=\sqrt{\frac{0.02585}{56.87}}\ \text{Å}^{-1}=0.0213\ \text{Å}^{-1},$$

or 0.213 nm⁻¹.

The primitive reciprocal vectors of the fcc lattice are $(2\pi/a)(-1,1,1)$ and its two cyclic permutations. Their length is $b=\sqrt3\,(2\pi/a)=1.909$ Å⁻¹. Dividing each into $N=8$ parts gives a step of 0.239 Å⁻¹, about eleven times $k_T$. Γ is in the pocket; its neighbours are far outside.

## What "thermal wavevector" means

Let the electron density be low enough for Boltzmann statistics. The occupation is then proportional to $f=e^{-E/k_BT}=e^{-k^2/k_T^2}$. A spherical shell has area $4\pi k^2$, so the number of electrons per unit radius is proportional to $k^2e^{-k^2/k_T^2}$. Its logarithmic derivative vanishes when $2/k=2k/k_T^2$, so $k_T$ is the most probable radius.

The mean square follows from an integration by parts, whose boundary terms vanish:

$$\int_0^\infty k^4e^{-k^2/k_T^2}dk=\frac{3k_T^2}{2}\int_0^\infty k^2e^{-k^2/k_T^2}dk,
\qquad \langle k^2\rangle=\frac{3k_T^2}{2}.$$

The mean kinetic energy is therefore $3k_BT/2=38.8$ meV, and the corresponding wavevector is $\sqrt{3/2}\,k_T=0.0261$ Å⁻¹. Either meaning of thermal energy, $k_BT$ or $3k_BT/2$, thus gives a wavevector between 0.02 and 0.03 Å⁻¹.

Boltzmann statistics require a density well below the effective density of states. Including spin, this is

$$N_c=2\int\frac{d^3k}{(2\pi)^3}\,e^{-k^2/k_T^2}=\frac{2\pi^{3/2}k_T^3}{8\pi^3}=\frac{k_T^3}{4\pi^{3/2}},$$

which equals $4.35\times10^{17}$ cm⁻³ here. The first Fermi–Dirac correction to $f$ is a Gaussian narrower by $\sqrt2$, which is harder to sample, so already at $10^{17}$ cm⁻³ the mesh for 1% accuracy rises from the 70 divisions found below to about 75. At higher doping the electrons fill the band up to the Fermi wavevector, and the mesh sizes derived below no longer apply. The mobility then comes from the thermal step of the occupation at the Fermi surface, which becomes narrower in $k$ as the doping rises and calls for a finer mesh, although the pocket is larger.

The parabola can be checked with a two-band model of gap $E_g$, with coupling $Pk$ between the band edges. Its upper eigenvalue is $E_g+E$, measured from the valence edge, and the characteristic equation gives

$$E(E_g+E)=P^2k^2.$$

At small $k$ this becomes $E=P^2k^2/E_g$. Matching the mass requires $P^2=E_g\hbar^2/(2m^*)$, and hence

$$E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m^*}.$$

At fixed energy, $k$ grows by the factor $\sqrt{1+E/E_g}$. With a rough gap of 1.4 eV and $E=3k_BT/2$ the increase is 1.4%, which does not affect the estimate of $k_T$. Farther out the correction grows: near $5.5k_BT$, the edge of the pocket defined below, it is about 5%. In this model the mesh sizes derived below shift by about two divisions, and the constant-$\tau$ mobility is about 8% lower than for the parabola.

## From the field to the mobility

Let a weak field $F$ point along $x$. The electron charge is $-e$, so $\hbar\,dk_x/dt=-eF$. In the steady state, with relaxation time $\tau$, the linearised Boltzmann equation is

$$-\frac{eF}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{\delta f}{\tau},
\qquad \delta f=\frac{eF\tau}{\hbar}\frac{\partial f}{\partial k_x}.$$

The drift velocity is $\sum v_x\delta f/\sum f$, and the positive mobility $\mu$ is defined by setting it equal to $-\mu F$. Thus

$$\mu=-\frac{e}{\hbar}\frac{\sum_{\mathbf k}\tau v_x\,\partial f/\partial k_x}{\sum_{\mathbf k}f}.$$

Since $\partial E/\partial k_x=\hbar v_x$, the derivative is $\partial f/\partial k_x=-\hbar v_xf/(k_BT)$. The two minus signs cancel:

$$\mu=\frac{e\langle\tau v_x^2\rangle}{k_BT}.$$

For constant $\tau$, insert $v_x=\hbar k_x/m^*$ and $\langle k_x^2\rangle=\langle k^2\rangle/3$. The definition of $k_T$ gives $\hbar^2/(m^*k_BT)=2/k_T^2$, so

$$\mu=\frac{e\tau}{m^*}M,\qquad M=\frac{2}{3}\frac{\langle k^2\rangle}{k_T^2}.$$

With the continuum value $\langle k^2\rangle=3k_T^2/2$ this gives $M=1$. On a mesh, $M$ becomes a number $M_N$ that measures the sampling error alone.

The squared velocity adds a factor $k^2$ to the electron distribution. If $\tau\propto E^r$, the mobility per unit radius is proportional to $k^{4+2r}e^{-k^2/k_T^2}$. Its maximum satisfies $(4+2r)/k=2k/k_T^2$, so it lies at $k_T\sqrt{2+r}$. This is 0.026, 0.030 and 0.040 Å⁻¹ for $r=-1/2$, $0$ and $3/2$. The mobility comes from somewhat farther out than the typical electron.

## The size of the pocket

For constant $\tau$, substitute $t=k^2/k_T^2$. Then $k^4dk$ is proportional to $t^{3/2}dt$, and the share of the mobility from inside radius $K$ is

$$\frac{\int_0^{K^2/k_T^2}t^{3/2}e^{-t}dt}{\int_0^\infty t^{3/2}e^{-t}dt}.$$

The share reaches 5% at 0.0161 Å⁻¹ and 95% at 0.0502 Å⁻¹. The shell between them carries 90% of the mobility, and its outer radius is taken as the pocket radius $K$.

The primitive cell of the crystal has volume $a^3/4$, so the Brillouin zone has volume $(2\pi)^3/(a^3/4)=4(2\pi/a)^3=5.358$ Å⁻³. The pocket fills the fraction

$$\frac{4\pi K^3/3}{4(2\pi/a)^3}=9.9\times10^{-5}.$$

Multiplied by the 512 points of the $N=8$ mesh, this is 0.05 points. That is the average over all positions of the mesh; centring the mesh on Γ puts one point in the pocket, the one without velocity.

Sums of the primitive reciprocal vectors have Cartesian components, in units of $2\pi/a$, that are all odd or all even. The shortest nonzero ones are the eight vectors $(\pm1,\pm1,\pm1)$. The first moving electrons therefore enter the pocket, eight points at once, when $b/N\le K$. This requires $N\ge1.909/0.0502$, which gives $N=39$ as the first integer.

## The mesh error in closed form

Having points in the pocket does not yet make the sum accurate. Let the mesh points be $\mathbf k=\mathbf k_0+\mathbf G/N$, with $\mathbf G$ a reciprocal lattice vector and $\mathbf k_0$ a shift. Since $f$ is negligible far from Γ, the sum may run over all $\mathbf G$. The parabola then serves as a model integrand at distant points, not as the band energy of GaAs there.

For any smooth, rapidly decaying function $h$, the sum $\sum_{\mathbf G}h(\mathbf k_0+\mathbf G/N)$ is periodic in $\mathbf k_0$. It can be expanded in waves $e^{i\mathbf R\cdot\mathbf k_0}$, where $\mathbf R$ is $N$ times a direct lattice vector. With $\Omega$ the volume per mesh point, the Fourier coefficient is an integral over one mesh cell, and the sum over cells extends it to all space:

$$\sum_{\mathbf G}h(\mathbf k_0+\mathbf G/N)=\frac1\Omega\sum_{\mathbf R}e^{i\mathbf R\cdot\mathbf k_0}\int d^3k\,h(\mathbf k)e^{-i\mathbf R\cdot\mathbf k}.$$

For $h=f$, completing the square gives the integral $\pi^{3/2}k_T^3g$, with $g=e^{-k_T^2R^2/4}$. A factor $k^2$ in the integrand is produced by $-\nabla_{\mathbf R}^2$. Because $\nabla g=-(k_T^2/2)\mathbf R g$,

$$-\nabla^2g=\left(\frac{3k_T^2}{2}-\frac{k_T^4R^2}{4}\right)g.$$

Multiplication by $2/(3k_T^2)$ and division by the carrier sum yield

$$M_N=\frac{\sum_{\mathbf R}\eta_{\mathbf R}\left(1-k_T^2R^2/6\right)g}{\sum_{\mathbf R}\eta_{\mathbf R}\,g},
\qquad \eta_{\mathbf R}=e^{i\mathbf R\cdot\mathbf k_0}.$$

The term $\mathbf R=0$ is the continuum result; the others are the sampling error.

For the Γ-centred mesh $\eta_{\mathbf R}=1$. The twelve shortest nonzero vectors have length $Na/\sqrt2$. With $s=k_TNa/\sqrt2$, and for $s$ large enough that the denominator is close to one,

$$M_N-1\simeq-12\,\frac{s^2}{6}e^{-s^2/4}=-2s^2e^{-s^2/4}.$$

An error of 1% relative to the continuum mobility requires $s=5.955$, hence

$$N=\frac{5.955\sqrt2}{0.0213\times5.7}\approx69.4,$$

which rounds up to 70. Since $k_T\propto\sqrt{m^*T}$, the required $N$ varies as $(m^*T)^{-1/2}$. At 75 K, with the same mass, twice as many divisions are needed in each direction, or eight times as many points.

## A shifted mesh

Shifting the mesh by half a step along all three primitive vectors removes the motionless Γ point. The sign is then $\eta_{\mathbf R}=(-1)^{m_1+m_2+m_3}$ for $\mathbf R=N(m_1\mathbf a_1+m_2\mathbf a_2+m_3\mathbf a_3)$. Among the twelve shortest vectors, the six of type $\pm\mathbf a_i$ have a minus sign and the six of type $\mathbf a_i-\mathbf a_j$ a plus sign, so their contributions cancel. The next shell has six vectors of length $Na$, such as $N(\mathbf a_1+\mathbf a_2-\mathbf a_3)$, all with a minus sign. There $k_T^2R^2=2s^2$, and

$$M_N-1\simeq+6\,\frac{2s^2}{6}e^{-s^2/2}=2s^2e^{-s^2/2}.$$

For a field along $x$ the error has changed sign and falls faster with $N$.

This gain is limited to the diagonal elements of the mobility tensor. The shift singles out the direction [111]. Threefold symmetry about it keeps $\langle k_x^2\rangle=\langle k^2\rangle/3$, but $\langle k_xk_y\rangle$ no longer vanishes. The tensor in units of $e\tau/m^*$ has the element $M_{xy}=2\langle k_xk_y\rangle/k_T^2$, and a factor $k_xk_y$ is produced by $-\partial^2/\partial R_x\partial R_y$, so for large $s$

$$M_{xy}\simeq-\frac{k_T^2}{2}\sum_{\mathbf R}\eta_{\mathbf R}R_xR_y\,g=s^2e^{-s^2/4}.$$

Here the four vectors $\pm(Na/2)(1,1,0)$, with a minus sign, and $\pm(Na/2)(1,-1,0)$, with a plus sign, each contribute $\eta_{\mathbf R}R_xR_y=-N^2a^2/4$: they add instead of cancelling. For a field along [111] the ratio is the diagonal element plus $2M_{xy}$, so its leading error is $+2s^2e^{-s^2/4}$, as large as on the Γ-centred mesh. An accurate tensor therefore needs about the same $N$ on both meshes, unless it is averaged over the cubic symmetry operations.

Even for a field along $x$ the shift does not rescue a coarse mesh. At $N=20$ the nearest points are a single pair at 0.0477 Å⁻¹. They hold nearly all the carriers, so $M_{20}\approx\tfrac23(0.0477/0.0213)^2\approx3.3$. All electrons are then too fast, and the mobility for a field along $x$ is more than three times too large.

## Comparison with direct sums

Direct summation over the mesh gives these ratios for a field along $x$; a dash marks a case not evaluated.

| $N$ | Pocket points besides Γ | $M_N$, Γ-centred | $M_N$, shifted |
|---:|---:|---:|---:|
| 8 | 0 | 0.000 | – |
| 20 | 0 | 0.000 | 3.341 |
| 40 | 8 | 0.200 | 1.065 |
| 60 | 14 | 0.932 | 1.000 |
| 80 | 58 | 0.999 | 1.000 |

The direct sums were tested against the sum over $\mathbf R$ for both kinds of mesh, and a scan up to $N=120$ confirms $N=70$ as the 1% threshold for the Γ-centred one. At $N=60$, $s\approx5.15$ and the leading formula predicts a deficit of about 7%, as found. At $N=40$, $s\approx3.4$ and the same formula would give a negative mobility: it is outside its range, although the full sum over $\mathbf R$ still holds. The shifted formula predicts an excess of about 6% at $N=40$, in agreement with the table.

The row $N=40$ also separates reaching the pocket from resolving it. Eight moving points are present, but each has $k^2/k_T^2\approx5$ and weight $e^{-5}\approx0.007$, against weight one at Γ. Most carriers still stand still, and 80% of the mobility is missing.

At $N=70$ the full mesh has 343,000 points. In units of $2\pi/(Na)$ the pocket radius is about 3.2, so the pocket holds Γ and the shells of types $(1,1,1)$, $(2,0,0)$ and $(2,2,0)$, which makes $1+8+6+12=27$ points. Energies and velocities are needed on a fine mesh near Γ, not throughout the zone. Restricting the sum to a region around Γ, chosen wide enough for the desired accuracy, saves most of the work.

These mesh sizes belong to the outer transport sum with constant $\tau$, one parabolic valley and Boltzmann statistics. An energy-dependent $\tau$ changes them: for $r=-1/2$ the integrand $\tau v^2\propto|k|$ has a cusp at Γ, the Γ-centred mesh with $N=70$ misses about 10% of the mobility, and 1% needs about 120 divisions. A calculated scattering rate contains a second sum, over final states, with energy conservation and possible phonon thresholds. Its integrand is not this smooth Gaussian, so $N=70$ does not guarantee its convergence, and it must be tested separately. Higher valleys are also left out; where they hold carriers or serve as final states, they need their own sampling. The numerical output gives the remaining values.

## Computed results

```
Temperature: 300 K
Effective mass (rough input): 0.067 m_e
Lattice constant (rough input): 5.7 angstrom
Band gap (rough input): 1.4 eV
hbar^2/(2 m*): 56.87 eV angstrom^2
kB T: 25.85 meV
Mean kinetic energy 3 kB T/2: 38.78 meV
Thermal wavevector k_T: 0.0213 1/angstrom
k_T converted: 0.213 1/nm
Root-mean-square wavevector: 0.0261 1/angstrom
Two-band wavevector at 3 kB T/2: 0.0265 1/angstrom
Nonparabolic change of k: 1.38 %
Mobility-weight peak, tau ~ E^(-0.5): 0.0261 1/angstrom
Mobility-weight peak, tau ~ E^(+0.0): 0.0302 1/angstrom
Mobility-weight peak, tau ~ E^(+1.5): 0.0399 1/angstrom
Transport shell, 5% point: 0.0161 1/angstrom
Transport shell, 95% point = pocket radius: 0.0502 1/angstrom
Shell share of mobility on N=400 mesh: 90.94 %
Primitive reciprocal vector length: 1.9093 1/angstrom
Brillouin-zone volume: 5.358 1/angstrom^3
Pocket fraction of zone volume: 9.869e-05 (no unit)
Expected pocket points at N=8: 0.051 points
Pocket points besides Gamma at N=400: 6302 points
Expected pocket points at N=400: 6316 points
First N with pocket points besides Gamma: 39 divisions
Effective density of states N_c: 4.35e+17 1/cm^3
Gamma-centred meshes: N, step (1/angstrom), pocket points besides
Gamma, mobility ratio M_N (no unit)
  N=  8  step=0.2387  points=  0  M_N=0.0000
  N= 12  step=0.1591  points=  0  M_N=0.0000
  N= 20  step=0.0955  points=  0  M_N=0.0000
  N= 40  step=0.0477  points=  8  M_N=0.1996
  N= 60  step=0.0318  points= 14  M_N=0.9319
  N= 80  step=0.0239  points= 58  M_N=0.9993
  N=100  step=0.0191  points=112  M_N=1.0000
Half-step shifted meshes: N, nearest |k| (1/angstrom), M_N (no unit)
  N= 20  nearest=0.0477  M_N=3.3410
  N= 40  nearest=0.0239  M_N=1.0646
  N= 60  nearest=0.0159  M_N=1.0001
  N= 80  nearest=0.0119  M_N=1.0000
  N=100  nearest=0.0095  M_N=1.0000
s = k_T N a/sqrt(2) at 1% leading error: 5.955 (no unit)
N for 1% error, leading formula: 70 divisions
N for 1% error, direct scan to N=120: 70 divisions
```
